# Reflection from a uniform Bragg grating by coupled modes

A periodic change of effective index couples the forward and backward waves of a waveguide. The derivation below gives the reflectance of a grating of finite length, its peak value, the width of its stop band, and the coupling coefficient of a rectangular grating.

## 1. Premises and conventions

- The guide is lossless and carries one mode in one polarisation. Fields vary in time as $e^{-i\omega t}$, so $e^{+i\beta z}$ with $\beta>0$ travels towards $+z$.
- The grating enters through an effective index $n(z)$, and the mode amplitude $E(z)$ obeys
$$E''+k_0^2\,n(z)^2E=0,\qquad k_0=\frac{2\pi}{\lambda},$$
where $\lambda$ is the vacuum wavelength.
- The index has period $\Lambda$. It is higher by a step $\Delta n>0$ over a fraction $D$ of each period, the duty, with $0<D<1$. Its mean over a period is $\bar n$, and $\beta=k_0\bar n$.
- The grating fills $0<z<L$, with $L$ a whole number of periods. The guides on both sides have index $\bar n$, and light enters from the left.
- The grating is weak and $\lambda$ is near the Bragg condition of order $m=1,2,\dots$, defined by $\beta=\beta_0$ with $\beta_0=m\pi/\Lambda$. The detuning is
$$\delta=\beta-\frac{m\pi}{\Lambda}.$$
The ratios $\Delta n/\bar n$ and $\delta/\beta_0$ are small quantities, and the wave equation is kept to first order in them.

## 2. Fourier coefficients of the grating

Put $z=0$ at the centre of a high-index segment and let $K=2\pi/\Lambda$. Then
$$n(z)-\bar n=\sum_{q\neq0}c_q\,e^{iqKz},$$
$$c_q=\frac{\Delta n}{\Lambda}\int_{-D\Lambda/2}^{D\Lambda/2}e^{-iqKz}\,dz=\Delta n\,\frac{\sin(q\pi D)}{q\pi}.$$
The coefficients are real and $c_{-q}=c_q$. To first order in $\Delta n$,
$$n^2=\bar n^2+2\bar n\sum_{q\neq0}c_q\,e^{iqKz}.$$

## 3. The coupled equations

Write the field as two waves on the Bragg carrier,
$$E=A(z)\,e^{i\beta_0z}+B(z)\,e^{-i\beta_0z},$$
with $A$ and $B$ varying slowly over a period. Each derivative of an amplitude brings one small factor, so $A''$ and $B''$ are of second order and are dropped. Using $k_0^2\bar n=k_0\beta$, the wave equation becomes
$$\begin{aligned}
&\left[2i\beta_0A'+(\beta^2-\beta_0^2)A\right]e^{i\beta_0z}+\left[-2i\beta_0B'+(\beta^2-\beta_0^2)B\right]e^{-i\beta_0z}\\
&\quad+2k_0\beta\sum_{q\neq0}c_q\,e^{iqKz}\left(Ae^{i\beta_0z}+Be^{-i\beta_0z}\right)=0.
\end{aligned}$$

Multiply by $e^{-i\beta_0z}$ and average over one period, holding the amplitudes and their derivatives constant. Since $2\beta_0=mK$, the second bracket carries $e^{-imKz}$ and averages to zero. In the sum, the terms with $A$ average to zero because $q\neq0$, and among the terms with $B$ the one with $q=m$ survives:
$$2i\beta_0A'+(\beta^2-\beta_0^2)A+2k_0\beta c_mB=0.$$
Multiplying by $e^{+i\beta_0z}$ instead selects $q=-m$ in the terms with $A$:
$$-2i\beta_0B'+(\beta^2-\beta_0^2)B+2k_0\beta c_mA=0.$$

To first order, $\beta^2-\beta_0^2=(\beta+\beta_0)\delta$ becomes $2\beta_0\delta$, and $\beta c_m$ becomes $\beta_0c_m$. Dividing by $2\beta_0$ and defining $g=k_0c_m$ gives
$$A'=i\delta A+igB,\qquad B'=-igA-i\delta B.$$

The coupling coefficient is $\kappa=|g|$, hence
$$\boxed{\kappa=\frac{2\,\Delta n\,|\sin(m\pi D)|}{m\lambda}}$$
It vanishes when $mD$ is an integer. From here on, $\kappa>0$.

## 4. Solution for a finite grating

In matrix form,
$$\frac{d}{dz}\begin{pmatrix}A\\B\end{pmatrix}=M\begin{pmatrix}A\\B\end{pmatrix},\qquad M=\begin{pmatrix}i\delta&ig\\-ig&-i\delta\end{pmatrix}.$$
Squaring $M$ cancels the off-diagonal elements and leaves
$$M^2=s^2\,\mathbb 1,\qquad s^2=\kappa^2-\delta^2.$$
The exponential series therefore splits into even and odd powers:
$$e^{ML}=C\,\mathbb 1+S\,M,\qquad C=\cosh(sL),\quad S=\frac{\sinh(sL)}{s}.$$
Both $C$ and $S$ are real, whether $s$ is real or imaginary. At $s=0$, $S$ takes its limit $L$.

Continuity of $E$ and $E'$ at the ends gives continuity of $A$ and $B$ to leading order, because by the coupled equations $A'$ and $B'$ are small beside $\beta_0$ times the larger of $|A|$ and $|B|$. No light enters from the right, so $B(L)=0$. The second row of $e^{ML}$ then reads
$$0=-igS\,A(0)+(C-i\delta S)\,B(0),$$
and the amplitude reflection coefficient is
$$r=\frac{B(0)}{A(0)}=\frac{igS}{C-i\delta S}.$$
Taking $R=|r|^2$ and multiplying numerator and denominator by $s^2$ gives
$$\boxed{R=\frac{\kappa^2\sinh^2(sL)}{s^2\cosh^2(sL)+\delta^2\sinh^2(sL)}}$$

**Power balance.** The first row gives the transmitted amplitude
$$t=\frac{A(L)}{A(0)}=C+i\delta S+igS\,r=\frac{C^2+(\delta^2-\kappa^2)S^2}{C-i\delta S}=\frac{1}{C-i\delta S},$$
since $C^2-s^2S^2=1$. The same identity gives $C^2+\delta^2S^2=1+\kappa^2S^2$, so
$$R=\frac{\kappa^2S^2}{1+\kappa^2S^2},\qquad |t|^2=\frac{1}{1+\kappa^2S^2},\qquad R+|t|^2=1.$$

## 5. Peak, band edges and zeros

**Peak.** $R$ grows with $S^2$. For $|\delta|\le\kappa$, the series $S=L+s^2L^3/6+\dots$ has positive coefficients, so $S$ is largest where $s$ is largest, at $\delta=0$. For $|\delta|>\kappa$, put $s=iq$ with $q=\sqrt{\delta^2-\kappa^2}$. Then $|S|=|\sin(qL)|/q\le L$, which is below the value at $\delta=0$. The maximum is therefore
$$R_{\max}=\frac{\sinh^2(\kappa L)}{1+\sinh^2(\kappa L)}=\tanh^2(\kappa L).$$

**Band edges.** The amplitudes are combinations of $e^{\pm sz}$. They grow or decay for $|\delta|<\kappa$, which is the stop band, and oscillate for $|\delta|>\kappa$. At the edges $|\delta|=\kappa$, $S=L$ and
$$R_{\rm edge}=\frac{(\kappa L)^2}{1+(\kappa L)^2}.$$

**First zeros.** Outside the stop band,
$$R=\frac{\kappa^2\sin^2(qL)}{q^2+\kappa^2\sin^2(qL)}.$$
It first vanishes at $qL=\pi$, where $|\delta|=\sqrt{\kappa^2+(\pi/L)^2}$.

## 6. Conversion to wavelength

The Bragg wavelength satisfies $\lambda_B=2\bar n\Lambda/m$, with $\bar n$ taken at $\lambda_B$. Differentiating $\beta=2\pi\bar n(\lambda)/\lambda$ gives
$$\frac{d\delta}{d\lambda}=-\frac{2\pi}{\lambda^2}\left(\bar n-\lambda\frac{d\bar n}{d\lambda}\right)=-\frac{2\pi n_g}{\lambda^2},$$
where the bracket defines the group index $n_g$. To first order in $\lambda-\lambda_B$, with $\kappa$ held at its value at $\lambda_B$, the full stop-band width $2\kappa$ in $\delta$ becomes
$$\boxed{\Delta\lambda_{\rm gap}=\frac{\lambda_B^2\,\kappa}{\pi n_g}}$$
The spacing of the first zeros is
$$\Delta\lambda_0=\frac{\lambda_B^2}{\pi n_g}\sqrt{\kappa^2+\left(\frac{\pi}{L}\right)^2}.$$

## 7. Illustration: a weak Si$_3$N$_4$ post grating

Consider a model of an extended distributed Bragg reflector (DBR): a long passive guide with a row of Si$_3$N$_4$ posts beside its core. The effective index is higher by $\Delta n$ where a post stands. The design has $m=1$, $\lambda_B=$ 1550 nm, $D=$ 0.4 and 10000 periods. The assumed model parameters are $\bar n=$ 1.6, $n_g=$ 1.8 and $\Delta n=$ 0.0003.

1. The period is $\Lambda=\lambda_B/(2\bar n)=$ 484.4 nm, and the length is $L=$ 4.84 mm.
2. The coupling coefficient is $\kappa=2\,\Delta n\sin(\pi D)/\lambda_B=$ 3.68 cm$^{-1}$, so $\kappa L=$ 1.78.
3. The peak reflectance is $\tanh^2(\kappa L)=$ 89.3 %. At the band edges it is 76.1 %.
4. The stop band is $\Delta\lambda_{\rm gap}=$ 0.156 nm wide.
5. The first zeros are $\Delta\lambda_0=$ 0.317 nm apart. Here $\pi/L$ exceeds $\kappa$, so the finite length contributes more to this spacing than the coupling does.

The peak can be checked without coupled modes. Across a layer of index $n$ and thickness $d$, the wave equation carries the column $(E,\,E'/k_0)$ forward by the matrix
$$\begin{pmatrix}\cos\varphi&\sin\varphi/n\\-n\sin\varphi&\cos\varphi\end{pmatrix},\qquad\varphi=k_0nd.$$
Let $P$ be the product of these matrices over one period at $\lambda_B$. Its determinant is 1 and its trace is below $-2$, so the trace can be written as $-2\cosh\theta$ with $\theta>0$. By the Cayley–Hamilton theorem $P^2=-2\cosh\theta\,P-\mathbb 1$, and repeated use of this gives the matrix of $N$ periods,
$$P^N=(-1)^{N-1}\,\frac{\sinh(N\theta)\,P+\sinh((N-1)\theta)\,\mathbb 1}{\sinh\theta}.$$
Matching $E$ and $E'$ to the waves in the outer guides then gives a reflectance of 89.3 % for the same model.